# Bloch–Siegert Hamiltonian and ground-state photons of the quantum Rabi model: test program

```python
# Result under test: the quantum Rabi Hamiltonian (hbar = 1, energies in eV)
#   H = w a^dag a + (w0/2) sz + g sx (a + a^dag)
# is unitarily equivalent, up to order g^3, to the Bloch-Siegert Hamiltonian
#   H_BS = (w + mu sz) a^dag a + (w0 + mu)/2 sz - mu/2 + g (a s+ + a^dag s-)
# with mu = g^2/(w + w0); its ground state holds g^2/(w + w0)^2 bare photons.
# w: mode energy, w0: two-level energy, g: coupling, lam = g/(w + w0).
# Basis: excited-state Fock ladder first, then ground-state Fock ladder.
import numpy as np
from scipy.linalg import expm, eigh
from scipy.optimize import minimize_scalar
from scipy import constants as const

N = 40
a_f = np.diag(np.sqrt(np.arange(1, N)), 1)
one_f = np.eye(N)
a = np.kron(np.eye(2), a_f)
ad = a.T
num = np.kron(np.eye(2), np.diag(np.arange(N, dtype=float)))
sz = np.kron(np.diag([1.0, -1.0]), one_f)
sp = np.kron(np.array([[0.0, 1.0], [0.0, 0.0]]), one_f)
sm = sp.T
ident = np.eye(2 * N)
low = np.r_[0:6, N:N + 6]          # states with at most five photons


def block(m):
    return m[np.ix_(low, low)]


def comm(x, y):
    return x @ y - y @ x


def rabi(w, w0, g):
    return w * num + 0.5 * w0 * sz + g * (sp + sm) @ (a + ad)


def jaynes_cummings(w, w0, g):
    return w * num + 0.5 * w0 * sz + g * (a @ sp + ad @ sm)


def bloch_siegert(w, w0, g):
    mu = g**2 / (w + w0)
    return (w * num + mu * sz @ num + 0.5 * (w0 + mu) * sz
            - 0.5 * mu * ident + g * (a @ sp + ad @ sm))


def generators(w, w0, g):
    lam = g / (w + w0)
    xi = g * lam / (2 * w)
    s1 = lam * (ad @ sp - a @ sm)
    s2 = xi * sz @ (ad @ ad - a @ a)
    return s1, s2


def ground(w, w0, g):
    e, v = eigh(rabi(w, w0, g))
    vec = v[:, 0] * np.sign(v[N, 0])
    return e[0], vec


def bare_like_energy(h, index):
    e, v = eigh(h)
    return e[np.argmax(np.abs(v[index, :]))]


def first_gap(w, w0, g):
    e = np.linalg.eigvalsh(rabi(w, w0, g))
    return e[2] - e[1]


# --- commutators and order of the operator remainder, detuned case ---
w, w0d = 2.0, 1.4
gt = 0.04
mu_t = gt**2 / (w + w0d)
s1, s2 = generators(w, w0d, gt)
h0 = w * num + 0.5 * w0d * sz
v_r = gt * (a @ sp + ad @ sm)
v_c = gt * (a @ sm + ad @ sp)
two_photon = mu_t * sz @ (a @ a + ad @ ad)
assert np.allclose(block(comm(s1, h0)), block(-v_c), atol=1e-12)
assert np.allclose(block(0.5 * comm(s1, v_c)),
                   block(mu_t * (sz @ (num + 0.5 * ident) - 0.5 * ident)),
                   atol=1e-12)
assert np.allclose(block(comm(s1, v_r)), block(two_photon), atol=1e-12)
assert np.allclose(block(comm(s2, h0)), block(-two_photon), atol=1e-12)


def remainder(g, use_s2):
    t1, t2 = generators(w, w0d, g)
    u = expm(t1)
    if use_s2:
        u = expm(t2) @ u
    diff = u @ rabi(w, w0d, g) @ u.T - bloch_siegert(w, w0d, g)
    return np.linalg.norm(block(diff))


order_full = np.log2(remainder(0.04, True) / remainder(0.02, True))
order_no_s2 = np.log2(remainder(0.04, False) / remainder(0.02, False))
assert abs(order_full - 3) < 0.05
assert abs(order_no_s2 - 2) < 0.05

# --- closed-form levels of H_BS against its matrix diagonalization ---
levels = [-0.5 * w0d - mu_t]
for n in (1, 2):
    root = np.sqrt((w0d - w + 2 * n * mu_t)**2 + 4 * gt**2 * n)
    levels += [(n - 0.5) * w - mu_t + s * 0.5 * root for s in (-1, 1)]
e_bs, v_bs = eigh(bloch_siegert(w, w0d, gt))
assert np.allclose(e_bs[:5], np.sort(levels), atol=1e-11)
assert abs(abs(v_bs[N, 0]) - 1) < 1e-12

# --- counter-rotating shift with n photons: exact minus Jaynes-Cummings ---
gs = 0.02
mu_s = gs**2 / (w + w0d)
shift_ratio = []
for n in range(4):
    full, jc = rabi(w, w0d, gs), jaynes_cummings(w, w0d, gs)
    d_full = bare_like_energy(full, n) - bare_like_energy(full, N + n)
    d_jc = bare_like_energy(jc, n) - bare_like_energy(jc, N + n)
    shift_ratio.append((d_full - d_jc) / mu_s)
    assert abs(shift_ratio[-1] / (2 * n + 1) - 1) < 0.02

# --- ground state: second and fourth order, detuned case ---
gp = 0.05
D = w + w0d
e_g, vec = ground(w, w0d, gp)
n_g = vec @ num @ vec
p_g = np.sum(vec[:N]**2)
e4 = -gp**4 * w0d / (w * D**3)
n4 = gp**4 * w0d * (4 * w + w0d) / (w**2 * D**4)
ratio_e4 = (e_g + 0.5 * w0d + gp**2 / D) / e4
ratio_n4 = (n_g - gp**2 / D**2) / n4
assert abs(n_g * D**2 / gp**2 - 1) < 0.01
assert abs(p_g * D**2 / gp**2 - 1) < 0.01
assert abs(ratio_e4 - 1) < 0.02 and abs(ratio_n4 - 1) < 0.02
step = 1e-3
hf = (ground(w + step, w0d, gp)[0] - ground(w - step, w0d, gp)[0]) / (2 * step)
assert abs(hf / n_g - 1) < 1e-4

# --- worked example on resonance ---
w0, g = 2.0, 0.2
lam, mu = g / (w + w0), g**2 / (w + w0)
xi = mu / (2 * w)
to_cm = const.e / (const.h * const.c) / 100
e0, vec = ground(w, w0, g)
n0, pe = vec @ num @ vec, np.sum(vec[:N]**2)
n_next = lam**2 + g**4 * w0 * (4 * w + w0) / (w**2 * (w + w0)**4)
assert abs(e0 + 0.5 * w0 + mu) < 0.02 * mu
assert abs(n0 / lam**2 - 1) < 0.02
assert abs(n0 / n_next - 1) < 0.002
assert abs(vec[1] / (-lam) - 1) < 0.03
assert abs(vec[N + 2] / (np.sqrt(2) * xi) - 1) < 0.05

# --- resonant half-splitting: cubic term lies beyond H_BS ---
cubic = (0.5 * first_gap(w, w, 0.05) - 0.05) / 0.05**3
assert abs(cubic * (-8 * w**2) - 1) < 0.03
half_exact = 0.5 * first_gap(w, w0, g)
half_bs = np.sqrt(g**2 + mu**2)
half_cubic = g - g**3 / (8 * w**2)
assert abs(half_exact - half_cubic) < 0.1 * abs(half_cubic - g)


# --- displaced anticrossing when w0 is swept at fixed w ---
def crossing(gc):
    res = minimize_scalar(lambda x: first_gap(w, x, gc),
                          bounds=(w - 0.2, w + 0.1), method="bounded",
                          options={"xatol": 1e-9})
    return res.x


def crossing_formula(gc):
    # root of w0 - w + 2 g^2/(w + w0) = 0 near w0 = w
    return np.sqrt(w**2 - 2 * gc**2)


for gc, tol in ((0.05, 0.005), (0.2, 0.05)):
    assert abs((w - crossing(gc)) / (w - crossing_formula(gc)) - 1) < tol

print("EXAMPLE: resonant model")
print(f"mode energy w = {w:.2f} eV")
print(f"two-level energy w0 = {w0:.2f} eV")
print(f"coupling g = {g:.2f} eV, g/w = {g/w:.2f}")
print(f"lam = g/(w+w0) = {lam:.4f}")
print(f"shift mu = {mu:.5f} eV = {mu*to_cm:.2f} cm^-1")
print(f"xi = mu/(2w) = {xi:.5f}")
print(f"ground energy, H_BS = {-0.5*w0-mu:.6f} eV")
print(f"ground energy, exact = {e0:.6f} eV")
print(f"photon number, lam^2 = {lam**2:.6f}")
print(f"photon number, next order = {n_next:.6f}")
print(f"photon number, exact = {n0:.6f}")
print(f"excited population, exact = {pe:.6f}")
print(f"amplitude e,1: formula {-lam:.5f}, exact {vec[1]:.5f}")
print(f"amplitude g,2: formula {np.sqrt(2)*xi:.5f}, "
      f"exact {vec[N+2]:.5f}")
print(f"half-splitting, exact = {half_exact:.6f} eV")
print(f"half-splitting, H_BS = {half_bs:.6f} eV")
print(f"half-splitting, g-g^3/(8w^2) = {half_cubic:.6f} eV")
print(f"anticrossing w0, exact = {crossing(g):.5f} eV")
print(f"anticrossing w0, H_BS = {crossing_formula(g):.5f} eV")
print("PHOTON NUMBER AT RESONANCE: g/w, lam^2, exact, exact/lam^2")
previous = 0.0
for r in (0.05, 0.1, 0.2, 0.3, 0.5):
    v = ground(w, w0, r * w)[1]
    n_ex, n_f = v @ num @ v, (r * w / (w + w0))**2
    assert n_ex / n_f - 1 > previous
    previous = n_ex / n_f - 1
    print(f"{r:.2f}  {n_f:.6f}  {n_ex:.6f}  {n_ex/n_f:.4f}")
print(f"DETUNED TESTS: w = {w:.2f} eV, w0 = {w0d:.2f} eV")
print(f"remainder order in g, with S2 = {order_full:.3f}")
print(f"remainder order in g, without S2 = {order_no_s2:.3f}")
print(f"counter-rotating shift / mu at g = {gs:.2f} eV:")
for n, r in enumerate(shift_ratio):
    print(f"  n = {n}: exact {r:.4f}, formula {2*n+1}")
print(f"fourth-order tests at g = {gp:.2f} eV:")
print(f"  energy remainder / formula = {ratio_e4:.4f}")
print(f"  photon remainder / formula = {ratio_n4:.4f}")
print(f"  dE0/dw = {hf:.8f}, photon number = {n_g:.8f}")
print("PASS")
```

Printed output:

```
EXAMPLE: resonant model
mode energy w = 2.00 eV
two-level energy w0 = 2.00 eV
coupling g = 0.20 eV, g/w = 0.10
lam = g/(w+w0) = 0.0500
shift mu = 0.01000 eV = 80.66 cm^-1
xi = mu/(2w) = 0.00250
ground energy, H_BS = -1.010000 eV
ground energy, exact = -1.010025 eV
photon number, lam^2 = 0.002500
photon number, next order = 0.002531
photon number, exact = 0.002531
excited population, exact = 0.002506
amplitude e,1: formula -0.05000, exact -0.05006
amplitude g,2: formula 0.00354, exact 0.00354
half-splitting, exact = 0.199745 eV
half-splitting, H_BS = 0.200250 eV
half-splitting, g-g^3/(8w^2) = 0.199750 eV
anticrossing w0, exact = 1.97970 eV
anticrossing w0, H_BS = 1.97990 eV
PHOTON NUMBER AT RESONANCE: g/w, lam^2, exact, exact/lam^2
0.05  0.000625  0.000627  1.0031
0.10  0.002500  0.002531  1.0126
0.20  0.010000  0.010511  1.0511
0.30  0.022500  0.025152  1.1179
0.50  0.062500  0.084639  1.3542
DETUNED TESTS: w = 2.00 eV, w0 = 1.40 eV
remainder order in g, with S2 = 3.000
remainder order in g, without S2 = 2.000
counter-rotating shift / mu at g = 0.02 eV:
  n = 0: exact 0.9981, formula 1
  n = 1: exact 2.9907, formula 3
  n = 2: exact 4.9760, formula 5
  n = 3: exact 6.9539, formula 7
fourth-order tests at g = 0.05 eV:
  energy remainder / formula = 1.0001
  photon remainder / formula = 1.0002
  dE0/dw = 0.00021642, photon number = 0.00021642
PASS
```
